# Vector mean free path: solving the linearised Boltzmann equation without a relaxation-time ansatz

A relaxation time assigns one number to each electron state. When scattering depends on direction and the band is anisotropic, the response to a field can need a vector for each state, the vector mean free path $\boldsymbol\Lambda_{\mathbf k}$. This tutorial derives its equation, solves it for an isotropic band, and then solves it for an ellipsoidal valley with ionised donors.

## 1. Premises and conventions

- Electrons carry charge $-e$ with $e>0$. The wavevector $\mathbf k$ is measured from the valley centre, and $\mathbf v_{\mathbf k}=\hbar^{-1}\nabla_{\mathbf k}E_{\mathbf k}$.
- A weak, constant, uniform electric field $\boldsymbol{\mathcal E}$ acts on a uniform crystal in steady state. There is no magnetic field and no temperature gradient.
- Scattering is elastic and conserves spin. The rate from $\mathbf k$ to $\mathbf k'$ is $W_{\mathbf k\mathbf k'}$, which contains $\delta(E_{\mathbf k}-E_{\mathbf k'})$ and is symmetric, $W_{\mathbf k\mathbf k'}=W_{\mathbf k'\mathbf k}$.
- Energies and rates are unchanged when all wavevectors change sign. Hence $\mathbf v_{-\mathbf k}=-\mathbf v_{\mathbf k}$.
- Scattering connects all states of one energy shell, directly or in several steps.
- Sums over $\mathbf k$ run over one spin direction in a crystal of volume $V$. A factor 2 for spin is written out.

## 2. From the Boltzmann equation to the vector equation

The force on an electron is $\mathbf F=-e\boldsymbol{\mathcal E}$, and $\hbar\,d\mathbf k/dt=\mathbf F$. The steady-state Boltzmann equation is

$$\frac{\mathbf F}{\hbar}\cdot\nabla_{\mathbf k}f_{\mathbf k}=\sum_{\mathbf k'}\left[W_{\mathbf k'\mathbf k}f_{\mathbf k'}(1-f_{\mathbf k})-W_{\mathbf k\mathbf k'}f_{\mathbf k}(1-f_{\mathbf k'})\right].$$

Because $W$ is symmetric, the products $f_{\mathbf k}f_{\mathbf k'}$ cancel. The right side becomes $\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(f_{\mathbf k'}-f_{\mathbf k})$.

Write $f=f_0+g$, where $f_0(E)$ is the Fermi function and $g$ is of first order in the field. The collision term of $f_0$ vanishes, since both states have the same energy. On the left, $\nabla_{\mathbf k}f_0=\hbar\mathbf v_{\mathbf k}\,\partial f_0/\partial E$, and the term with $g$ is of second order. To first order,

$$\mathbf F\cdot\mathbf v_{\mathbf k}\frac{\partial f_0}{\partial E}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(g_{\mathbf k'}-g_{\mathbf k}).$$

The equation is linear in $\mathbf F$, so $g$ can be written as

$$g_{\mathbf k}=\left(-\frac{\partial f_0}{\partial E}\right)\mathbf F\cdot\boldsymbol\Lambda_{\mathbf k}.$$

This defines $\boldsymbol\Lambda_{\mathbf k}$, which has the dimension of length. The factor $-\partial f_0/\partial E$ is equal for $\mathbf k$ and $\mathbf k'$ and can be divided out. Since the direction of $\mathbf F$ is arbitrary,

$$\mathbf v_{\mathbf k}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\boldsymbol\Lambda_{\mathbf k}-\boldsymbol\Lambda_{\mathbf k'}).$$

With the total out-scattering rate $1/\tau_{\mathbf k}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}$, this is the **vector mean free path equation**:

$$\boxed{\boldsymbol\Lambda_{\mathbf k}=\tau_{\mathbf k}\left[\mathbf v_{\mathbf k}+\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\boldsymbol\Lambda_{\mathbf k'}\right]}$$

**Uniqueness.** Let $D_{\mathbf k}$ be the difference of two solutions for one component. Then $\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(D_{\mathbf k}-D_{\mathbf k'})=0$. Multiply by $D_{\mathbf k}$, sum over $\mathbf k$, and use the symmetry of $W$:

$$\tfrac12\sum_{\mathbf k\mathbf k'}W_{\mathbf k\mathbf k'}(D_{\mathbf k}-D_{\mathbf k'})^2=0.$$

So $D$ is constant on a connected shell. We set this constant by requiring $\sum\boldsymbol\Lambda_{\mathbf k}=0$ on each shell, which leaves the number of electrons on the shell unchanged. The solution is then odd, $\boldsymbol\Lambda_{-\mathbf k}=-\boldsymbol\Lambda_{\mathbf k}$, because $-\boldsymbol\Lambda_{-\mathbf k}$ satisfies the same equation and the same condition.

## 3. Conductivity

The current density is $\mathbf j=-(2e/V)\sum_{\mathbf k}\mathbf v_{\mathbf k}g_{\mathbf k}$. Inserting $g$ with $\mathbf F=-e\boldsymbol{\mathcal E}$ gives two minus signs, so that $j_a=\sum_b\sigma_{ab}\mathcal E_b$ with

$$\boxed{\sigma_{ab}=\frac{2e^2}{V}\sum_{\mathbf k}\left(-\frac{\partial f_0}{\partial E}\right)v_{\mathbf k,a}\Lambda_{\mathbf k,b}}$$

Let $\mathcal D(E)=(2/V)\sum_{\mathbf k}\delta(E-E_{\mathbf k})$ be the density of states with spin, and let $\langle\cdots\rangle_E$ be the average over the states of a shell. Then

$$\sigma_{ab}=e^2\int dE\left(-\frac{\partial f_0}{\partial E}\right)\mathcal D(E)\,\langle v_a\Lambda_b\rangle_E .$$

Each shell can therefore be solved separately.

## 4. The series and the isotropic band

Define the operator $T$ by $(T\phi)_{\mathbf k}=\tau_{\mathbf k}\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\phi_{\mathbf k'}$. The boxed equation reads $\boldsymbol\Lambda=\tau\mathbf v+T\boldsymbol\Lambda$. Inserting it into itself repeatedly gives

$$\boldsymbol\Lambda=\tau\mathbf v+T(\tau\mathbf v)+T^2(\tau\mathbf v)+\dots$$

whenever the remainder $T^n\boldsymbol\Lambda$ tends to zero. The number $\tau_{\mathbf k}W_{\mathbf k\mathbf k'}$ is the probability that the next collision leads from $\mathbf k$ to $\mathbf k'$. The first term is the mean displacement before the first collision, the second is that between the first and second collisions, and so on. Thus $\boldsymbol\Lambda_{\mathbf k}$ is the mean total displacement of an electron that starts in $\mathbf k$.

Now let $E$ depend on $|\mathbf k|$ alone, and let $W$ on a shell depend on the angle $\theta$ between $\mathbf k$ and $\mathbf k'$ alone. Then $\tau$ is constant on the shell. Split $\mathbf v_{\mathbf k'}$ into parts parallel and perpendicular to $\mathbf v_{\mathbf k}$. The perpendicular part cancels in the sum over azimuth. The parallel part is $\mathbf v_{\mathbf k}\cos\theta$, because the speeds are equal. Hence

$$T\mathbf v=\langle\cos\theta\rangle\,\mathbf v,\qquad \langle\cos\theta\rangle=\tau\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\cos\theta .$$

Each further collision multiplies the term by the same factor. For $|\langle\cos\theta\rangle|<1$ the geometric series gives

$$\boxed{\boldsymbol\Lambda_{\mathbf k}=\frac{\tau\,\mathbf v_{\mathbf k}}{1-\langle\cos\theta\rangle}}$$

The factor multiplying $\mathbf v$ is the transport relaxation time.

## 5. Why $\boldsymbol\Lambda$ need not be parallel to $\mathbf v$

Take a model shell of four states, $\pm\mathbf k_1$ and $\pm\mathbf k_2$. Let the rate be $a$ between $\mathbf k_1$ and $\mathbf k_2$, $b$ between $\mathbf k_1$ and $-\mathbf k_2$, and $c$ between each state and its opposite. All three are positive, and the remaining rates follow from inversion. Since $\boldsymbol\Lambda$ is odd,

$$\mathbf v_1=(a+b+2c)\boldsymbol\Lambda_1-(a-b)\boldsymbol\Lambda_2,$$
$$\mathbf v_2=(a+b+2c)\boldsymbol\Lambda_2-(a-b)\boldsymbol\Lambda_1 .$$

The determinant is $(a+b+2c)^2-(a-b)^2=4(a+c)(b+c)$. Solving the pair gives

$$\boldsymbol\Lambda_1=\frac{(a+b+2c)\mathbf v_1+(a-b)\mathbf v_2}{4(a+c)(b+c)} .$$

If $a\ne b$ and $\mathbf v_2$ is not parallel to $\mathbf v_1$, then $\boldsymbol\Lambda_1$ is not parallel to $\mathbf v_1$. The electron remembers its initial state through the states it visits later, and their velocities point elsewhere.

## 6. An ellipsoidal valley with ionised donors

### Map the ellipsoid to a sphere

Let $z$ be the valley axis, with longitudinal mass $m_l$, transverse mass $m_t$ and $\gamma=m_l/m_t$. The energy, measured from the valley minimum, is

$$E=\frac{\hbar^2(k_x^2+k_y^2)}{2m_t}+\frac{\hbar^2k_z^2}{2m_l}.$$

With $\kappa=\sqrt{2m_tE}/\hbar$ and a unit vector $\mathbf n$, the shell and its velocities are

$$\mathbf k=\kappa(n_x,n_y,\sqrt\gamma\,n_z),\qquad \mathbf v=v_0\left(n_x,n_y,\frac{n_z}{\sqrt\gamma}\right),\qquad v_0=\frac{\hbar\kappa}{m_t}.$$

The volume element is $d^3k=\sqrt\gamma\,p^2\,dp\,d\Omega$, where $p$ is the radius in the scaled space. A shell average is therefore a uniform average over the directions of $\mathbf n$.

### Scattering rate

A donor gives the screened potential energy $U(r)=-e^2e^{-r/\lambda}/(4\pi\varepsilon r)$, with screening length $\lambda$ and $\varepsilon=\varepsilon_r\varepsilon_0$. Its Fourier transform is $-e^2/[\varepsilon(q^2+\lambda^{-2})]$, where $\mathbf q=\mathbf k'-\mathbf k$. We use the Born approximation, plane-wave matrix elements, independent donors of density $N$, and scattering within the valley. Fermi's golden rule then gives

$$W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\frac{N}{V}\frac{e^4}{\varepsilon^2(q^2+\lambda^{-2})^2}\,\delta(E_{\mathbf k}-E_{\mathbf k'}).$$

Replace $\sum_{\mathbf k'}$ by $V(2\pi)^{-3}\int d^3k'$. The energy integral is $\int p^2dp\,\delta(E-\hbar^2p^2/2m_t)=\kappa m_t/\hbar^2$. With $u=n_z$, $u'=n'_z$ and azimuth $\varphi$,

$$\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\phi_{\mathbf k'}=\Gamma\int_{-1}^{1}du'\int_0^{2\pi}\frac{d\varphi'}{2\pi}\,\frac{\phi(u',\varphi')}{[A-B\cos(\varphi'-\varphi)]^2},$$

$$\Gamma=\frac{Ne^4m_t\sqrt\gamma}{2\pi\hbar^3\varepsilon^2\kappa^3},\qquad \beta=\frac1{(\kappa\lambda)^2},$$

$$A=\beta+2-u^2-u'^2+\gamma(u-u')^2,\qquad B=2\sqrt{(1-u^2)(1-u'^2)} .$$

Here $A-B\cos(\varphi'-\varphi)$ is $(q^2+\lambda^{-2})/\kappa^2$ written out.

### Remove the azimuth

For $A>B\ge0$, $\int_0^{2\pi}d\psi/[2\pi(A-B\cos\psi)]=(A^2-B^2)^{-1/2}$. Differentiating with respect to $-A$ and $B$ gives the averages of $1/(A-B\cos\psi)^2$ and $\cos\psi/(A-B\cos\psi)^2$:

$$K_0=\frac{A}{(A^2-B^2)^{3/2}},\qquad K_1=\frac{B}{(A^2-B^2)^{3/2}} .$$

Rotational symmetry about $z$ allows the forms

$$\Lambda_z=\frac{v_0}{\sqrt\gamma\,\Gamma}X(u),\qquad \Lambda_x=\frac{v_0}{\Gamma}Y(u)\cos\varphi .$$

The vector equation becomes two equations in one variable:

$$u=\int_{-1}^{1}du'\,K_0\,[X(u)-X(u')],$$
$$\sqrt{1-u^2}=\int_{-1}^{1}du'\,[K_0Y(u)-K_1Y(u')] .$$

### Reduce to small matrices

$X$ is odd and $Y$ is even in $u$. Expand them in three functions each:

$$X=\sum_{n=0}^{2}x_np_n,\quad p_n=u^{2n+1};\qquad Y=\sum_{n=0}^{2}y_nq_n,\quad q_n=\sqrt{1-u^2}\,u^{2n}.$$

Multiply the first equation by $p_m$, the second by $q_m$, and integrate over $u$. Since $K_0$ is symmetric in $u$ and $u'$, this yields $\sum_nM_{mn}x_n=s_m$ and $\sum_nR_{mn}y_n=t_m$, with

$$M_{mn}=\tfrac12\iint du\,du'\,K_0[p_m(u)-p_m(u')][p_n(u)-p_n(u')],$$
$$R_{mn}=\iint du\,du'\,[K_0q_m(u)q_n(u)-K_1q_m(u)q_n(u')],$$
$$s_m=\frac{2}{2m+3},\qquad t_m=\frac{4}{(2m+1)(2m+3)} .$$

### Effective times on the shell

Define $\tau_l=\langle v_z\Lambda_z\rangle_E/\langle v_z^2\rangle_E$ and $\tau_t=\langle v_x\Lambda_x\rangle_E/\langle v_x^2\rangle_E$. The averages are $\langle v_x^2\rangle_E=v_0^2/3$ and $\langle v_z^2\rangle_E=v_0^2/(3\gamma)$. With $\langle\cos^2\varphi\rangle=1/2$,

$$\tau_l=\frac{3}{2\Gamma}\sum_ms_mx_m,\qquad \tau_t=\frac{3}{4\Gamma}\sum_mt_my_m .$$

These values are lower bounds for the stated model. To see this, write one component of the vector equation as $C\Lambda=v$, where $C$ is the symmetric operator $(C\phi)_{\mathbf k}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\phi_{\mathbf k}-\phi_{\mathbf k'})$. Section 2 shows that its quadratic form is not negative. For a trial function $\phi=\Lambda+\delta$,

$$2\langle v\phi\rangle-\langle\phi C\phi\rangle=\langle v\Lambda\rangle-\langle\delta C\delta\rangle\le\langle v\Lambda\rangle .$$

The matrix equations maximise the left side within the chosen functions, and its maximum equals $\langle v\phi\rangle$. An added function cannot lower the estimate.

## 7. Numerical illustration: a germanium-type valley

The static dielectric constant of Ge is taken as 16.2, the compiled value at 300 K listed by the Ioffe Institute. The model valley has assumed masses $m_l=$ 1.6 and $m_t=$ 0.08 in units of the free-electron mass, and an assumed screening length of 5 nm. The ionised-donor density is given as 10¹⁸ cm⁻³, and the shell lies 40 meV above the valley minimum.

**Step 1: scales.** The mass ratio is $\gamma=$ 20.0. The formulas above give $\kappa=$ 0.290 nm⁻¹, $\beta=$ 0.476, $v_0=$ 4.19 × 10⁵ m/s and $\Gamma=$ 5.82 × 10¹³ s⁻¹.

**Step 2: matrix solution.** The double integrals and the two linear systems give these coefficients:

| $n$ | $x_n$ | $y_n$ |
|---|---|---|
| 0 | 105 | 12.4 |
| 1 | −41.9 | −12.1 |
| 2 | 6.61 | 3.26 |

**Step 3: shell times.** The result is

$\tau_l=$ 1430 fs and $\tau_t=$ 175 fs.

Going from two functions to three raises $\tau_l$ by 0.035 percent and $\tau_t$ by 0.055 percent. The longitudinal time is the longer one, with $\tau_l/\tau_t=$ 8.13.

**Step 4: conductivity anisotropy.** The ratio of this shell's contributions to $\sigma_{xx}$ and $\sigma_{zz}$ is

$$\frac{\langle v_x\Lambda_x\rangle_E}{\langle v_z\Lambda_z\rangle_E}=\gamma\,\frac{\tau_t}{\tau_l},$$

which equals 2.46. A single relaxation time for the shell would give $\gamma=$ 20.0. In this model the donor scattering thus reduces the anisotropy set by the masses.

**Step 5: direction of the vector.** Take the state with $u=1/2$ and $\varphi=0$. The three-function solution gives $\Lambda_x=$ 59.5 nm and $\Lambda_z=$ 76.7 nm. Measured from the valley axis, the angles are:

| Vector | Angle (degrees) |
|---|---|
| $\mathbf k$ | 21.2 |
| $\mathbf v_{\mathbf k}$ | 82.6 |
| $\boldsymbol\Lambda_{\mathbf k}$ | 37.8 |

The computed $\boldsymbol\Lambda_{\mathbf k}$ is tilted from $\mathbf v_{\mathbf k}$ towards the valley axis by 44.9 degrees. No scalar factor multiplying $\mathbf v_{\mathbf k}$ can reproduce this vector.